# Fowler–Nordheim Prefactor from a Fermi Sea and Its Mass Ratio: a program that tests the result

```python
# Result under test: Fowler-Nordheim current from a zero-temperature Fermi sea,
#   J = (m_t/m_ox) q^3 F^2/(16 pi^2 hbar phi) exp(-B/F),
#   B = 4 sqrt(2 m_ox) phi^(3/2) / (3 hbar q).
# phi: barrier above the Fermi level; F: oxide field; m_ox: oxide mass along F;
# m_t: oxide mass across F; m_e: electrode mass; E_F: depth of the Fermi sea.
# m_t = m_e gives the familiar ratio m_e/m_ox; m_t = m_ox gives ratio 1.
# Internal units: eV, nm, V/nm; masses in units of the free-electron mass.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy

Q = const.e
HBAR = const.hbar
M0 = const.m_e
HB2 = HBAR**2 / (2 * M0) / Q * 1e18       # hbar^2/(2 m0), eV nm^2
HBAR_EV = HBAR / Q                        # eV s
KB_EV = const.k / Q                       # eV/K


def gauss(n, low, high):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


def wkb_transmission(barrier, field, m_ox):
    """exp(-2 int kappa dx), action integrated numerically to the exit point."""
    exit_point = barrier / field
    action = 0.0
    for y, weight in zip(*gauss(12, 0.0, 1.0)):
        x = exit_point * (1 - y * y)
        kappa = np.sqrt(m_ox * (barrier - field * x) / HB2)
        action = action + weight * kappa * 2 * exit_point * y
    return np.exp(-2 * action)


def sphere_current(field, phi, e_fermi, m_e, m_ox, m_t):
    """Sum over the Fermi sphere; returns J in A/cm^2 and mean E_F - E in eV."""
    k_fermi = np.sqrt(m_e * e_fermi / HB2)
    kx, wx = gauss(300, 0.0, k_fermi)
    unit, wu = gauss(120, 0.0, 1.0)
    kt_max = np.sqrt(k_fermi**2 - kx**2)
    kt = kt_max[:, None] * unit[None, :]
    weight = wx[:, None] * kt_max[:, None] * wu[None, :]
    energy = HB2 * (kx[:, None]**2 + kt**2) / m_e
    barrier = phi + e_fermi - energy + HB2 * kt**2 / m_t
    velocity = 2 * HB2 * kx[:, None] / (m_e * HBAR_EV)
    flux = (weight * 2 * np.pi * kt * velocity
            * wkb_transmission(barrier, field, m_ox) * 2 / (2 * np.pi)**3)
    total = flux.sum()
    return Q * total * 1e14, (flux * (e_fermi - energy)).sum() / total


def slope_field(phi, m_ox):
    """B in V/nm."""
    return 4 * np.sqrt(2 * m_ox * M0) * (phi * Q)**1.5 / (3 * HBAR * Q) * 1e-9


def prefactor(phi, mass_ratio):
    """A in A/V^2, so that J = A F^2 exp(-B/F)."""
    return mass_ratio * Q**3 / (16 * np.pi**2 * HBAR * phi * Q)


def fn_current(field, phi, m_ox, m_t):
    """Derived formula, A/cm^2."""
    field_cm = field * 1e7
    return (prefactor(phi, m_t / m_ox) * field_cm**2
            * np.exp(-slope_field(phi, m_ox) / field))


def energy_width(field, phi, m_ox):
    return field * np.sqrt(HB2 / m_ox) / (2 * np.sqrt(phi))


def finite_sea_factor(a, r):
    if abs(r - 1) < 1e-12:
        return 1 - (1 + a) * np.exp(-a)
    return 1 - np.exp(-a) - (np.exp(-r * a) - np.exp(-a)) / (1 - r)


# Rough typical values: aluminium gate on thermal SiO2
phi, m_ox, m_e, e_fermi = 3.2, 0.4, 1.0, 11.0
field, thickness, temperature = 0.8, 40.0, 450.0
eps_static, eps_optical, oxide_gap = 3.9, 2.1, 9.0
breakdown_field = 1.0                     # V/nm, rough
trapped_density = 1e12                    # electrons per cm^2, mid-oxide
d = energy_width(field, phi, m_ox)
B = slope_field(phi, m_ox)

# Prefactor and first correction for three transverse masses and two fields
for test_field in (0.4, 0.8):
    small = energy_width(test_field, phi, m_ox) / phi
    for m_t in (m_e, 0.7, m_ox):
        numeric, _ = sphere_current(test_field, phi, e_fermi, m_e, m_ox, m_t)
        ratio = numeric / fn_current(test_field, phi, m_ox, m_t)
        assert ratio < 1
        assert abs(ratio - (1 - 1.5 * small)) < 6 * small**2

j_normal, depth_normal = sphere_current(field, phi, e_fermi, m_e, m_ox, m_e)
j_iso, depth_iso = sphere_current(field, phi, e_fermi, m_e, m_ox, m_ox)
assert abs(j_normal / j_iso / (m_e / m_ox) - 1) < 1e-5
assert abs(depth_normal / d - 1) < 0.05 and abs(depth_iso / d - 1) < 0.05

# With an isotropic oxide mass the electrode mass must drop out of this WKB
# sum, which has unit prefactor; the interface factor below still contains it
j_iso_light, _ = sphere_current(field, phi, e_fermi, 0.5, m_ox, m_ox)
assert abs(j_iso_light / j_iso - 1) < 1e-5

# Shallow sea: the depth factor must account for the lost current
shallow = 0.15
shallow_results = []
for m_t in (m_e, m_ox):
    numeric, _ = sphere_current(field, phi, shallow, m_e, m_ox, m_t)
    measured = numeric / fn_current(field, phi, m_ox, m_t)
    predicted = finite_sea_factor(shallow / d, m_e / m_t)
    assert predicted < 0.95
    assert abs(measured / predicted - 1) < 2 * d / phi
    shallow_results.append((measured, predicted))

# Exact triangular-barrier transmission at the Fermi level, k_t = 0
scale = (HB2 * field**2 / m_ox)**(1 / 3)
ai, aip, bi, bip = airy(phi / scale)
gradient = field / scale
psi = bi + 1j * ai
dpsi = -gradient * (bip + 1j * aip)
k_in = np.sqrt(m_e * e_fermi / HB2)
incident = 0.5 * (psi + dpsi * m_e / (1j * k_in * m_ox))
t_exact = gradient / (np.pi * m_ox) / (abs(incident)**2 * k_in / m_e)
t_wkb = wkb_transmission(phi, field, m_ox)
v_e = k_in / m_e
v_o = np.sqrt(m_ox * phi / HB2) / m_ox
match_factor = 4 * v_e * v_o / (v_e**2 + v_o**2)
assert abs(t_exact / t_wkb / match_factor - 1) < 0.03

# Thermal enhancement: integral over occupied normal energies
depth, w_depth = gauss(500, -2.5, 4.0)
cold_depth, w_cold = gauss(200, 0.0, 4.0)
cold = np.sum(w_cold * cold_depth
              * wkb_transmission(phi + cold_depth, field, m_ox))
thermal = {}
for temp in (300.0, temperature):
    kt = KB_EV * temp
    supply = kt * np.logaddexp(0, depth / kt)
    hot = np.sum(w_depth * supply
                 * wkb_transmission(phi + depth, field, m_ox))
    angle = np.pi * kt / d
    thermal[temp] = (hot / cold, angle / np.sin(angle))
    assert kt < d
    assert abs(thermal[temp][0] / thermal[temp][1] - 1) < 0.02

# Image force: potential energy -C/x with the optical permittivity
image_c = Q / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e9
lowering = 2 * np.sqrt(image_c * field)
x_grid = np.linspace(0.05, 4.0, 40001)
assert abs(phi - np.max(phi - field * x_grid - image_c / x_grid)
           - lowering) < 1e-5
root = np.sqrt(phi**2 - 4 * field * image_c)
x_in, x_out = (phi - root) / (2 * field), (phi + root) / (2 * field)
theta, w_theta = gauss(200, 0.0, np.pi)
x = 0.5 * (x_in + x_out) - 0.5 * (x_out - x_in) * np.cos(theta)
height = np.maximum(phi - field * x - image_c / x, 0)
g_image = 2 * np.sum(w_theta * 0.5 * (x_out - x_in) * np.sin(theta)
                     * np.sqrt(m_ox * height / HB2))
g_plain = -np.log(t_wkb)

# Two-band oxide dispersion with the same band-edge mass
g_two_band = 2 / field * quad(
    lambda w: np.sqrt(m_ox * w * (1 - w / oxide_gap) / HB2), 0, phi)[0]

# Electron sheet trapped at mid-oxide, gate voltage held constant
field_drop = (Q * trapped_density * 1e4
              / (2 * eps_static * const.epsilon_0) * 1e-9)
trap_ratio = (fn_current(field - field_drop, phi, m_ox, m_e)
              / fn_current(field, phi, m_ox, m_e))
assert phi / field < thickness / 2

j_formula = fn_current(field, phi, m_ox, m_e)
j_formula_iso = fn_current(field, phi, m_ox, m_ox)
print(f"barrier phi = {phi:.2f} eV")
print(f"oxide mass m_ox = {m_ox:.2f} m0, electrode mass m_e = {m_e:.2f} m0")
print(f"Fermi sea depth E_F = {e_fermi:.1f} eV")
print(f"oxide field F = {10*field:.1f} MV/cm, thickness = {thickness:.0f} nm")
print(f"oxide voltage = {field*thickness:.1f} V")
print(f"rough breakdown field = {10*breakdown_field:.0f} MV/cm")
print(f"F / breakdown field = {field/breakdown_field:.2f}")
print(f"tunnelling distance phi/(qF) = {phi/field:.2f} nm")
print(f"slope field B = {10*B:.1f} MV/cm")
print(f"exponent B/F = {B/field:.3f}")
print(f"WKB transmission at Fermi level = {t_wkb:.3e}")
print(f"energy width d = {d:.4f} eV, d/phi = {d/phi:.4f}")
print(f"A with ratio m_e/m_ox = {prefactor(phi, m_e/m_ox):.4e} A/V^2")
print(f"A with ratio 1 = {prefactor(phi, 1):.4e} A/V^2")
print(f"J formula, m_t = m_e: {j_formula:.3e} A/cm^2")
print(f"J sphere integral, m_t = m_e: {j_normal:.3e} A/cm^2")
print(f"J formula, m_t = m_ox: {j_formula_iso:.3e} A/cm^2")
print(f"J sphere integral, m_t = m_ox: {j_iso:.3e} A/cm^2")
print(f"integral/formula, m_t = m_e: {j_normal/j_formula:.4f}")
print(f"first correction 1-3d/(2phi) = {1-1.5*d/phi:.4f}")
print(f"ratio of the two integrals = {j_normal/j_iso:.4f}")
print(f"J(m_e=0.5)/J(m_e=1), m_t = m_ox: {j_iso_light/j_iso:.5f}")
print(f"mean E_F-E of emitted electrons, m_t = m_e: {depth_normal:.4f} eV")
for f in (0.6, 0.8, 1.0):
    print(f"J formula, m_t = m_e, at {10*f:.0f} MV/cm: "
          f"{fn_current(f, phi, m_ox, m_e):.3e} A/cm^2")
print(f"shallow test sea E_F = {shallow:.2f} eV")
for name, (measured, predicted) in zip(("m_e", "m_ox"), shallow_results):
    print(f"shallow-sea factor, m_t = {name}: integral {measured:.4f}, "
          f"formula {predicted:.4f}")
print(f"interface factor: exact {t_exact/t_wkb:.4f}, "
      f"formula {match_factor:.4f}")
for temp, (measured, predicted) in thermal.items():
    print(f"thermal factor at {temp:.0f} K: integral {measured:.4f}, "
          f"formula {predicted:.4f}")
print(f"k_B T at {temperature:.0f} K = {KB_EV*temperature:.4f} eV")
print(f"optical relative permittivity = {eps_optical:.1f}")
print(f"image-force barrier lowering = {lowering:.3f} eV")
print(f"image-force factor on transmission = {np.exp(g_plain-g_image):.2f}")
print(f"oxide gap in two-band estimate = {oxide_gap:.1f} eV")
print(f"two-band factor on transmission = {np.exp(g_plain-g_two_band):.2f}")
print(f"trapped sheet at mid-oxide = {trapped_density:.1e} cm^-2")
print(f"static relative permittivity = {eps_static:.1f}")
print(f"cathode field drop from trapping = {10*field_drop:.3f} MV/cm")
print(f"trapped-charge factor on current = {trap_ratio:.3f}")
print("no test failed")
```

Running it gives:

```
barrier phi = 3.20 eV
oxide mass m_ox = 0.40 m0, electrode mass m_e = 1.00 m0
Fermi sea depth E_F = 11.0 eV
oxide field F = 8.0 MV/cm, thickness = 40 nm
oxide voltage = 32.0 V
rough breakdown field = 10 MV/cm
F / breakdown field = 0.80
tunnelling distance phi/(qF) = 4.00 nm
slope field B = 247.3 MV/cm
exponent B/F = 30.913
WKB transmission at Fermi level = 3.755e-14
energy width d = 0.0690 eV, d/phi = 0.0216
A with ratio m_e/m_ox = 1.2042e-06 A/V^2
A with ratio 1 = 4.8170e-07 A/V^2
J formula, m_t = m_e: 2.894e-06 A/cm^2
J sphere integral, m_t = m_e: 2.806e-06 A/cm^2
J formula, m_t = m_ox: 1.158e-06 A/cm^2
J sphere integral, m_t = m_ox: 1.123e-06 A/cm^2
integral/formula, m_t = m_e: 0.9697
first correction 1-3d/(2phi) = 0.9677
ratio of the two integrals = 2.5000
J(m_e=0.5)/J(m_e=1), m_t = m_ox: 1.00000
mean E_F-E of emitted electrons, m_t = m_e: 0.0670 eV
J formula, m_t = m_e, at 6 MV/cm: 5.451e-11 A/cm^2
J formula, m_t = m_e, at 8 MV/cm: 2.894e-06 A/cm^2
J formula, m_t = m_e, at 10 MV/cm: 2.190e-03 A/cm^2
shallow test sea E_F = 0.15 eV
shallow-sea factor, m_t = m_e: integral 0.6333, formula 0.6389
shallow-sea factor, m_t = m_ox: integral 0.8002, formula 0.8133
interface factor: exact 1.9750, formula 1.9749
thermal factor at 300 K: integral 1.2821, formula 1.2745
thermal factor at 450 K: integral 1.8114, formula 1.7992
k_B T at 450 K = 0.0388 eV
optical relative permittivity = 2.1
image-force barrier lowering = 0.741 eV
image-force factor on transmission = 12.40
oxide gap in two-band estimate = 9.0 eV
two-band factor on transmission = 34.55
trapped sheet at mid-oxide = 1.0e+12 cm^-2
static relative permittivity = 3.9
cathode field drop from trapping = 0.232 MV/cm
trapped-charge factor on current = 0.375
no test failed
```
